Van Vleck 3s splitting of Mn2+ compared with LSDA

**Problem**

A free Mn2+ ion has the configuration 3d5 and the ground term 6S, so its d-shell spin is S = 5/2. One 3s electron is removed. Its partner, left alone in the 3s shell, couples its spin parallel or antiparallel to that of the d shell, and the 3s level appears split. Neglect spin-orbit coupling and use Rydberg atomic units: lengths in bohr, energies in Ry, e² = 2. Call "up" the spin direction of the five 3d electrons.

(a) Show that, for frozen orbitals and within the configuration 3s1 3d5, the splitting between the final terms 5S and 7S is (2S + 1)G²(3s,3d)/5.

(b) Find the energy difference between the two single determinants left by removing a 3s↑ or a 3s↓ electron. Which of the two differences should be compared with a spin splitting of one-electron eigenvalues?

(c) Evaluate the splitting from Hartree–Fock orbitals.

(d) Express the LSDA splitting of the 3s eigenvalue through the exchange-correlation potential, evaluate it, and compare it with the result of (c) on equal terms.

(e) Examine the restriction to one configuration by letting 3s, 3p and 3d electrons mix.

(f) State what a PAW calculation must supply to obtain these splittings in a solid.

**Solution**

**(a) The exchange integral and the two terms**

Write the orbitals with real spherical harmonics:

φ_s = P_s(r) Y_00/r,  φ_m = P_d(r) Y_2m/r,

where P_s and P_d are the real, normalized 3s and 3d radial functions and m labels the five d orbitals. The exchange integral between 3s and one of them is

K_m = ∫∫ φ_s(1)φ_m(1) (2/r₁₂) φ_m(2)φ_s(2) d³r₁ d³r₂.

The multipole expansion of the interaction is

1/r₁₂ = Σ_k [r<^k/r>^(k+1)] [4π/(2k+1)] Σ_q Y_kq(1)Y_kq(2).

Since Y_00 = 1/√(4π) is constant, orthonormality gives

∫ Y_00 Y_2m Y_kq dΩ = δ_k2 δ_qm/√(4π).

Hence k = 2 alone contributes. The two angular integrals supply a factor 1/(4π), and the expansion supplies 4π/5:

K_m = G²/5 ≡ K,

G² = 2 ∫∫ P_s(r)P_d(r) [r<²/r>³] P_s(r')P_d(r') dr dr'.

The 2 in front is e². The integral is the same for every m, and the same angular argument makes the exchange elements between different d orbitals, m ≠ m', vanish.

Now consider the spins. With a†_sσ creating a 3s electron of spin σ, and a†_mσ a 3d electron, the exchange part of the Coulomb energy within the configuration is

H_ex = −K Σ_m Σ_σσ' a†_sσ a_sσ' a†_mσ' a_mσ.

For each m the spin sum equals n_s n_m/2 + 2 **s**·**s**_m, where n counts electrons and **s**, **s**_m are the spins in the orbitals s and m. Two electrons confirm the factors. In the triplet **s**·**s**_m = 1/4, which gives an energy −K. In the singlet **s**·**s**_m = −3/4, which gives +K. These are the usual exchange energies.

There is one 3s electron and there are N = 5 d electrons. Because K does not depend on m, the sum over m produces the total d-shell spin **S**:

H_ex = −K(N/2 + 2 **s**·**S**).

This operator commutes with **S**², and it does not act on the orbital state of the d shell. It therefore cannot mix the 6S term with other terms of 3d5. The direct s–d repulsion cannot do so either: the spherical 3s density keeps only its k = 0 part, which depends on N alone. The result is thus exact inside the configuration, given common frozen orbitals.

Let F be the total spin, F = S ± 1/2. From **F** = **s** + **S**,

**s**·**S** = [F(F+1) − S(S+1) − 3/4]/2.

For F = S + 1/2, F(F+1) = S² + 2S + 3/4, so **s**·**S** = S/2. For F = S − 1/2, F(F+1) = S² − 1/4, so **s**·**S** = −(S+1)/2. The energies are

E(S+1/2) = −K(N/2 + S),

E(S−1/2) = −K(N/2 − S − 1).

The term N/2 cancels in the difference:

E(S−1/2) − E(S+1/2) = (2S+1)K = (2S+1)G²/5.

For S = 5/2 the two terms are 5S and 7S, and the splitting is 6K = 6G²/5. The parallel arrangement, 7S, is lower.

**(b) Determinants and terms are different states**

Let the d shell have all five spins up. Removing 3s↓ leaves 3s↑, and all six open-shell spins are parallel. This determinant is a pure 7S state with **s**·**S** = S/2.

Removing 3s↑ leaves 3s↓. The spin-flip part of **s**·**S** has no diagonal element in this determinant, so

⟨**s**·**S**⟩ = ⟨s_z S_z⟩ = −S/2.

With N = 2S its exchange energy is −K(S − S) = 0, while that of the 7S state is −K(S + S) = −2SK. Therefore

E(3s↑ removed) − E(3s↓ removed) = 2SK = G² for S = 5/2.

The difference is smaller than (2S+1)K because the second determinant is not a pure 5S state. Let w be its 5S weight. Its mean energy above 7S is w(2S+1)K, and setting this equal to 2SK gives

w = 2S/(2S+1) = 5/6,

with the remaining 1/6 belonging to 7S. If 3s↑ and 3s↓ electrons are removed with equal amplitude, the total intensities are 1 + 1/6 = 7/6 for 7S and 5/6 for 5S, a ratio of 7:5.

Hartree–Fock one-electron levels follow the determinants. A common 3s orbital is in general not an eigenfunction of both Fock operators F_↑ and F_↓, so the level of spin σ is taken as the diagonal element ⟨3s|F_σ|3s⟩. With common spatial orbitals, the operators F_↑ and F_↓ for the two spins differ only in exchange. Closed shells contribute equally to both, and the five d↑ electrons lower only the spin-up 3s level:

⟨3s|F_↓ − F_↑|3s⟩ = Σ_m K_m = 5K = 2SK.

The frozen-orbital removal energy is minus this diagonal element, so a deeper spin-up level means that 3s↑ costs more to remove. The sign agrees with the determinant result.

A splitting of one-electron eigenvalues must accordingly be compared with 2SK. The step to the multiplet splitting is the factor

(2S+1)/(2S) = 6/5.

For S = 1/2 the factor would be 2, as in a singlet–triplet splitting of 2K obtained from determinants K apart. For large S it tends to 1, and the distinction fades. Manganese lies between these limits, where the factor still changes the answer by 20%.

**(c) Evaluation from Hartree–Fock orbitals**

The orbitals come from non-relativistic restricted open-shell Hartree–Fock for the free ion, in an uncontracted basis of 103 Gaussian functions. The ratio of minus the potential energy to the kinetic energy is 2.00002, close to the virial value 2.

To evaluate G², set f(r) = P_s(r)P_d(r). The regions r' < r and r' > r contribute equally, so

G² = 4 ∫₀^∞ dr [f(r)/r³] ∫₀^r dr' f(r') r'².

The factor 4 is e² = 2 times the two equal regions. The computed orbitals give

G² = 0.8157 Ry = 11.10 eV,

K = 0.8157/5 = 0.1631 Ry,

E(5S) − E(7S) = 6 × 0.16314 = 0.979 Ry = 13.32 eV.

A basis of 178 functions leaves these digits unchanged. The 3s orbital itself, however, is fixed by restricted open-shell theory only up to a small admixture of 1s and 2s. The values above take it as an eigenfunction of the average of F_↑ and F_↓. Diagonalizing F_↑ or F_↓ among the occupied s orbitals instead gives G² = 0.8148 or 0.8167 Ry, so G² carries a convention-dependent spread of ±0.001 Ry.

Three further calculations with the same orbitals test the radial integration and the angular and spin factors. Four-centre integrals over the Gaussian basis return the same K. The 3s expectation value of F_↓ − F_↑ returns 0.8157 Ry. Diagonalizing the Hamiltonian among all 36 determinants with six electrons in the 3s and 3d orbitals and spin projection 2 returns the splitting 0.979 Ry. The weights of the determinant with 3s↑ removed come out as 0.1667 and 0.8333, the 1/6 and 5/6 of part (b).

**(d) The LSDA splitting**

The Kohn–Sham equations for the two spins share the kinetic energy, the nuclear attraction and the Hartree potential. They differ only in the exchange-correlation potential v_σ:

h_↑φ_↑ = ε_↑φ_↑,  h_↓φ_↓ = ε_↓φ_↓,  h_↓ − h_↑ = v_↓ − v_↑.

Here φ_σ is the 3s orbital of spin σ. Take the matrix element of h_↓ − h_↑ between φ_↑ and φ_↓. Acting to the right, h_↓ gives ε_↓; acting to the left, the Hermitian operator h_↑ gives ε_↑. Hence

ε_↓ − ε_↑ = ⟨φ_↑|v_↓ − v_↑|φ_↓⟩/⟨φ_↑|φ_↓⟩.

This holds for the self-consistent orbitals without a perturbation expansion, even though the two 3s functions differ.

The exchange part can be written down explicitly. For an unpolarized density n the local exchange energy is

E_x[n] = −(3/2)(3/π)^(1/3) ∫ n^(4/3) d³r.

Exchange acts between equal spins, so the polarized energy is {E_x[2n_↑] + E_x[2n_↓]}/2. In the derivative with respect to n_σ, the factor 1/2 cancels the 2 from the argument 2n_σ, and (3/2)(4/3) = 2 remains in front:

v_xσ = −2(3/π)^(1/3)(2n_σ)^(1/3) = −2(6n_σ/π)^(1/3).

Where the five 3d↑ electrons dominate the spin density, n_↑ exceeds n_↓ and v_x↑ is deeper. Close to the nucleus the 3d density vanishes and the sign is set by the polarization of the s shells, so the inequality need not hold there. The computed integral below shows that the exchange contribution to ε_↓ − ε_↑ is positive overall.

The self-consistent calculation, with Perdew–Wang correlation, gives

ε_↓ − ε_↑ = −7.2032 + 7.5790 = 0.376 Ry = 5.11 eV.

The radial integral of the identity reproduces this value and divides it into an exchange part of 0.436 Ry and a correlation part of −0.060 Ry. Correlation thus opposes the exchange splitting here. In a basis of 178 functions the two eigenvalues move by up to 0.0002 Ry, while the splitting stays at 0.376 Ry.

The comparison on equal terms is with 2SK = G²:

0.3757/0.8157 = 0.46.

LSDA gives less than half of the Hartree–Fock level splitting ⟨3s|F_↓ − F_↑|3s⟩. Dividing it by the multiplet splitting 6G²/5 = 0.979 Ry of part (a), called the Van Vleck splitting, instead would give 0.38, but that ratio also contains the factor 5/6 between a determinant and a term, which is no error of the functional. If the two spins are allowed different orbitals in Hartree–Fock as well, the 3s eigenvalue splitting rises slightly, to 0.829 Ry, and the ratio becomes 0.45.

Are different orbitals responsible? Evaluating v_↓ − v_↑ from the Hartree–Fock spin densities, and averaging it over the Hartree–Fock 3s density, gives 0.382 Ry, almost the self-consistent LSDA value. Conversely, the LSDA spin-up orbitals give G² = 0.793 Ry, only 3% below the Hartree–Fock value. The discrepancy therefore comes mainly from the functional. The exchange part alone, 0.436 Ry, is already 45% below the 0.793 Ry that the exchange integral gives with LSDA orbitals. The local-density exchange potential does not reproduce the nonlocal exchange between these two particular shells.

Kohn–Sham eigenvalues are not removal energies. A more direct LSDA estimate takes the difference of two self-consistent total energies, one with a 3s↑ hole and one with a 3s↓ hole:

E(3s↑ hole) − E(3s↓ hole) = 0.429 Ry = 5.84 eV.

This is 14% above the eigenvalue splitting. If the first of these energies is read as the mixture of 1/6 7S and 5/6 5S found in (b), the multiplet estimate is

(6/5) × 0.4290 = 0.515 Ry = 7.00 eV.

The same factor applied to the eigenvalue splitting gives 0.451 Ry = 6.13 eV. Both conversions are approximate. The weights were derived for common orbitals, and a density functional does not in general return the expectation value of the Hamiltonian in a determinant.

**(e) Beyond one configuration**

The configuration 3s2 3p4 3d6 has the same parity as 3s1 3p6 3d5. It is reached from it by moving one 3p electron into the 3s hole and another into the 3d shell. Whether it can mix depends on the term.

For a 7S state with 3s2 closed, the total spin 3 requires the largest spins of both open shells, 1 from 3p4 and 2 from 3d6. These belong to the terms 3P and 5D. Their orbital momenta 1 and 2 combine to L = 1, 2 or 3, never to L = 0, so no 7S state exists in this configuration. A 5S state does exist: 1D of 3p4 and 5D of 3d6 combine to L = 0 and spin 2, and 3P of 3p4 gives two more 5S states with the two 3P terms of 3d6. The new configuration can therefore shift 5S while leaving 7S in place, which changes the splitting directly.

Adding this configuration alone, with frozen Hartree–Fock orbitals, moves the first strong 5S line, meaning the lowest with a weight above 0.1, from 0.979 Ry to 0.285 Ry above 7S. In eV the splitting falls from 13.32 to 3.88. Allowing all distributions of the 12 electrons over the 3s, 3p and 3d orbitals, 1134 determinants at spin projection 2, gives

E(5S, first strong line) − E(7S) = 0.326 Ry = 4.44 eV.

The other configurations thus raise the splitting by only 0.04 Ry, and the large reduction is due to 3s2 3p4 3d6. The composition of the state agrees with this. The weight of the 3s↑-removed determinant in it is 0.5505. That determinant contains the one-configuration 5S state with weight 5/6, so the latter has weight 0.5505 × 6/5 = 0.66 in the final state. The configuration 3s2 3p4 3d6 contributes 0.34. The two together account for nearly the whole state.

The intensity missing from the main line appears in satellites. Removal of 3s↑ gives further quintet lines at 1.59, 1.70 and 3.05 Ry above 7S, with weights 0.097, 0.062 and 0.117. The 7S line itself keeps the weight 0.166, close to 1/6.

G² does not disappear from this spectrum. Let |A⟩ be the determinant with 3s↑ removed and |n⟩ the final states with energies E_n. The mean energy of its lines is

Σ_n |⟨n|A⟩|² E_n = ⟨A|H|A⟩,

because the states |n⟩ are complete in the chosen space. The same holds for the determinant |B⟩ with 3s↓ removed. Mixing of the final states redistributes the lines but cannot change these two means, and

⟨A|H|A⟩ − ⟨B|H|B⟩ = 2SK = G².

The calculation returns 0.8157 Ry for this difference of centroids, although the first strong quintet lies at only 0.326 Ry. For a single-determinant initial state and frozen orbitals, the Slater integral fixes the centroid separation of the two removal spectra; it does not fix the distance between the two strongest peaks.

This casts a different light on LSDA. Its multiplet estimates of 6.1 and 7.0 eV lie nearer to 4.4 eV than the Van Vleck value does, but not because LSDA describes the mixing. The LSDA reduction was present at fixed orbitals in the ground state, in the local exchange-correlation potential. The reduction found here comes from a particular final-state configuration and is accompanied by satellites, which a single eigenvalue per spin cannot show.

The value 4.4 eV is itself a model result. The initial state is a single determinant, the orbitals do not relax around the hole, and excitations to higher shells, relativity and surrounding atoms are left out. Repeating the same mixing with orbitals optimized for the 7S hole state gives 0.345 Ry = 4.69 eV. Photoemission from Mn2+ compounds such as MnO and MnF2 shows a splitting of about 6 to 6.5 eV, so this restricted space overestimates the reduction and 4.4 eV is not the value to be matched.

**(f) What PAW must supply**

The PAW method reconstructs a valence state ψ from its smooth counterpart ψ̃ by

ψ = ψ̃ + Σ_i (φ_i − φ̃_i)⟨p̃_i|ψ̃⟩,

with all-electron partial waves φ_i, smooth partial waves φ̃_i and projectors p̃_i. Inside the augmentation sphere, for a complete set of partial waves, the smooth terms cancel and ψ = Σ_i φ_i⟨p̃_i|ψ̃⟩. The 3s function comes from the atomic core calculation or, if 3s is treated as valence, from its own reconstruction.

The sphere must be large enough for the integrals. For the free ion, the fractions collected inside a radius r_c, with both coordinates of G² restricted to the sphere, are:

r_c = 1.0 bohr: G² 58%, LSDA splitting 75%, 3d norm 51%

r_c = 1.5 bohr: G² 94%, LSDA splitting 97%, 3d norm 80%

r_c = 2.0 bohr: G² 99%, LSDA splitting 99.8%, 3d norm 93%

Both splittings converge faster than the 3d charge. Each integrand contains the 3s function, whose mean radius is 0.86 bohr against 1.10 bohr for 3d. At 2.0 bohr, 7% of the 3d norm is still outside, but less than 1% of G² is missing.

In a solid the d occupations need not be integers. If one radial function describes the d shell and n_mσ are its occupations, the argument of part (b) gives the exchange splitting of the 3s eigenvalue as

Σ_m K(n_m↑ − n_m↓) = (G²/5)(N_↑ − N_↓),

where N_σ = Σ_m n_mσ. For the free ion N_↑ − N_↓ = 5, and G² is recovered. The occupations and G² must refer to the same normalization of P_d. Charges counted inside a sphere, combined with a G² from the fully normalized atomic function, would lose part of the moment although the integral itself is nearly complete.

For LSDA, v_↓ − v_↑ is evaluated from the on-site spin densities of all electrons, core included, and then averaged over the 3s density. The 3d density alone is not enough, because v_σ is not linear in the density. With a spin-restricted frozen core this is a first-order estimate; the identity of part (d) requires the 3s functions of both spins to be self-consistent.

The factor 6/5 is a further step that the on-site density does not justify by itself. It presupposes a local d shell with a definite spin S = 5/2. In a metal with a fractional, fluctuating moment, the eigenvalue splitting remains defined, but (2S+1)G²/5 has no unique S to insert. The values of the main calculation are listed with their units in the numerical output below.

Computed values

```
Mn2+ 3d5, S = 2.5 ; basis functions: 103
HF virial ratio -V/T: 2.000016
HF total energy: -2298.20560 Ry
mean radius 3s, HF: 0.8619 bohr
mean radius 3d, HF: 1.1000 bohr
G2(3s,3d), radial, HF orbitals (= 2S K): 0.81572 Ry = 11.098 eV
K = G2/5: 0.16314 Ry
K from four-centre integrals, mean: 0.16314 Ry
HF operator splitting of 3s: 0.81572 Ry
Van Vleck splitting 6 G2/5: 0.97886 Ry = 13.318 eV
same from diagonalization, 36 determinants: 0.97886 Ry
3s-up removal weights: 7S 0.16667, 5S 0.83333
LSDA 3s eigenvalue, up: -7.57895 Ry
LSDA 3s eigenvalue, down: -7.20324 Ry
LSDA eigenvalue splitting: 0.37571 Ry = 5.112 eV
  from radial potential integral: 0.37571 Ry
  exchange part: 0.43593 Ry
  correlation part: -0.06022 Ry
LSDA potential splitting on HF orbitals: 0.38172 Ry
G2 from LSDA spin-up orbitals: 0.79294 Ry
LSDA eigenvalue splitting / G2(HF): 0.4606
LSDA eigenvalue splitting / G2(LSDA): 0.4738
LSDA eigenvalue splitting / Van Vleck: 0.3838
6/5 x LSDA eigenvalue splitting: 0.45085 Ry = 6.134 eV
LSDA total-energy splitting of 3s holes: 0.42896 Ry = 5.836 eV
6/5 x LSDA total-energy splitting: 0.51475 Ry = 7.003 eV
inside 1.0 bohr: G2 0.58231, LSDA 0.75431, 3d norm 0.50992
inside 1.5 bohr: G2 0.93773, LSDA 0.97255, 3d norm 0.79758
inside 2.0 bohr: G2 0.99332, LSDA 0.99796, 3d norm 0.92638
CI determinants, 3s 3p 3d space: 1134
CI weight of main 7S line, 3s-down removal: 0.9936
CI centroid separation, up minus down removal: 0.81572 Ry
CI lines of 3s-up removal, energy from 7S:
  multiplicity 5: 0.32640 Ry, weight 0.5505
  multiplicity 7: 0.00000 Ry, weight 0.1656
  multiplicity 5: 3.04940 Ry, weight 0.1173
  multiplicity 5: 1.59112 Ry, weight 0.0969
  multiplicity 5: 1.70103 Ry, weight 0.0624
CI splitting, first strong 5S minus 7S: 0.32640 Ry = 4.441 eV
  weight of 3s2 3p4 3d6 in that 5S state: 0.3383
splitting with only 3s2 3p4 3d6 added: 0.28525 Ry = 3.881 eV
```
